# Minimum sheet conductance of a thin ambipolar oxide film: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Minimum sheet conductance of a thin ambipolar oxide film.

Result under test: with n*p = n_i^2 the flat-band sheet conductance
    G = q t (n mu_n + p mu_p)
has the minimum G_min = 2 q n_i t sqrt(mu_n mu_p); the intrinsic-point value
G_i = q n_i t (mu_n + mu_p) equals it only when mu_n = mu_p.
Also tested: the rise of the floor by acceptor band bending and by drain
bias, the intrinsic density formula, and the loss of carriers at hard walls.

Symbols: q charge, t thickness (cm), n, p electron and hole density (cm^-3),
n_i intrinsic density, mu_n, mu_p mobilities (cm2/Vs), V_T = kT/q (V),
u = potential from the Fermi level in units of V_T: n = n_i e^u, p = n_i e^-u.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfi

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps0_cm = const.epsilon_0 / 100.0              # F/cm

T = 300.0
T_hot = 273.15 + 85.0
n_i = 1.3e13
t_nm = 20.0
t = t_nm * 1e-7
gap = 0.7
mass = 0.54
eps_film = 15.0
eps_ins, t_ins_nm = 3.9, 100.0
aspect = 10.0
V_T = kB * T / q
equal = (1.0, 1.0)                             # (mu_n, mu_p)
unequal = (0.2, 1.8)


def floor_flat(mu):
    return 2 * q * n_i * t * np.sqrt(mu[0] * mu[1])


def intrinsic_point(mu):
    return q * n_i * t * (mu[0] + mu[1])


# ---- intrinsic density: closed form against Fermi-Dirac neutrality ----
def band_density(m_rel, temp):
    """Effective density of states, cm^-3."""
    return 2 * (m_rel * m0 * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6


def ni_formula(m_e, m_h, temp, e_gap):
    nc, nv = band_density(m_e, temp), band_density(m_h, temp)
    return np.sqrt(nc * nv) * np.exp(-e_gap * q / (2 * kB * temp))


def fermi_density(m_rel, temp, distance):
    """Integral of parabolic density of states times Fermi occupation."""
    dos = (2 * m_rel * m0 * kB * temp / hbar**2)**1.5 / (2 * np.pi**2)
    val = quad(lambda y: 2 * y * y / (np.exp(y * y + distance) + 1),
               0, 7, epsabs=0, epsrel=1e-10)[0]
    return dos * val * 1e-6


def ni_numeric(m_e, m_h, temp, e_gap):
    width = e_gap * q / (kB * temp)

    def imbalance(d):
        return np.log(fermi_density(m_e, temp, d)
                      / fermi_density(m_h, temp, width - d))
    d = brentq(imbalance, 2.0, width - 2.0)
    return fermi_density(m_e, temp, d)


for m_e, m_h, temp in ((mass, mass, T), (mass, mass, T_hot), (0.3, 1.5, T)):
    a = ni_numeric(m_e, m_h, temp, gap)
    b = ni_formula(m_e, m_h, temp, gap)
    assert abs(a / b - 1) < 1e-4               # degeneracy is of order n/N_c
ni_model = ni_formula(mass, mass, T, gap)
assert abs(ni_model / n_i - 1) < 0.03          # given value has two digits
hot_factor = ni_numeric(mass, mass, T_hot, gap) / ni_numeric(mass, mass, T, gap)
gap_factor = ni_formula(mass, mass, T, gap - 0.1) / ni_model


# ---- gated film: full Poisson equation, minimum over the gate voltage ----
def gated_conductance(u_back, acceptors, mu):
    scale = q * t**2 / (eps0_cm * eps_film * V_T)

    def rhs(s, y):
        n, p = n_i * np.exp(y[0]), n_i * np.exp(-y[0])
        return [y[1], scale * (n - p + acceptors),
                (n * mu[0] + p * mu[1]) / n_i]
    sol = solve_ivp(rhs, (0, 1), [u_back, 0.0, 0.0], rtol=1e-9, atol=1e-11)
    assert sol.success
    return q * n_i * t * sol.y[2, -1]


def gated_floor(acceptors, mu):
    best = minimize_scalar(
        lambda u: np.log(gated_conductance(u, acceptors, mu)),
        bounds=(-8.0, 2.0), method="bounded", options={"xatol": 1e-6})
    return np.exp(best.fun)


def bending(acceptors):
    return q * acceptors * t**2 / (2 * eps0_cm * eps_film * V_T)


def bending_factor(acceptors):
    r = np.sqrt(bending(acceptors))
    return np.pi**0.5 / (2 * r) * np.sqrt(erfi(r) * erf(r))


for mu in (equal, unequal):
    assert abs(gated_floor(0.0, mu) / floor_flat(mu) - 1) < 1e-3
    for acceptors in (1e17, 1e18):
        full = gated_floor(acceptors, mu)
        # mobile charge, below one per cent of the acceptors, is neglected
        assert abs(full / (floor_flat(mu) * bending_factor(acceptors)) - 1) < 0.01
assert floor_flat(unequal) < 0.99 * intrinsic_point(unequal)

# no potential profile lies below the flat-band floor
rng = np.random.default_rng(1)
depth = np.linspace(0, 1, 401)
for _ in range(200):
    c = rng.normal(size=5)
    prof = c[0] + sum(c[k] * np.cos(k * np.pi * depth) for k in range(1, 5))
    local = unequal[0] * np.exp(prof) + unequal[1] * np.exp(-prof)
    assert q * n_i * t * np.mean(local) >= floor_flat(unequal)


# ---- finite drain bias ----
def drain_factor(v_drain):
    """Current at the best gate voltage over (W/L) G_min V_D."""
    return 2 * V_T * np.sinh(v_drain / (2 * V_T)) / v_drain


def channel_current(u_source, v_drain, mu):
    """Local conductance integrated over the Fermi potential, for W/L = 1."""
    return q * n_i * t * quad(
        lambda v: mu[0] * np.exp(u_source - v / V_T)
        + mu[1] * np.exp(v / V_T - u_source), 0, v_drain)[0]


for v_drain in (0.1, 0.2):
    best = minimize_scalar(lambda u: np.log(channel_current(u, v_drain, unequal)),
                           bounds=(-3, 12), method="bounded",
                           options={"xatol": 1e-7})
    assert abs(np.exp(best.fun) / (floor_flat(unequal) * v_drain
                                   * drain_factor(v_drain)) - 1) < 1e-6

# diffusion with recombination: the split changes, the total does not
v_test = 0.1
u_s = v_test / (2 * V_T) + 0.5 * np.log(unequal[1] / unequal[0])
n_s, n_d = np.exp(u_s), np.exp(u_s - v_test / V_T)


def transport(x, y):
    rate = 5.0 * (y[0] * y[2] - 1)
    return np.vstack([y[1], rate / unequal[0], y[3], rate / unequal[1]])


def contacts(ya, yb):
    return np.array([ya[0] - n_s, yb[0] - n_d, ya[2] - 1 / n_s, yb[2] - 1 / n_d])


x = np.linspace(0, 1, 101)
guess = np.vstack([n_s + (n_d - n_s) * x, np.full_like(x, n_d - n_s),
                   1 / n_s + (1 / n_d - 1 / n_s) * x,
                   np.full_like(x, 1 / n_d - 1 / n_s)])
sol = solve_bvp(transport, contacts, x, guess, tol=1e-7, max_nodes=20000)
assert sol.success
mid = sol.sol(0.5)
electron_part = -unequal[0] * mid[1]
total = electron_part + unequal[1] * mid[3]
current = q * n_i * t * V_T * total
assert abs(current / (floor_flat(unequal) * v_test * drain_factor(v_test)) - 1) < 1e-4
assert abs(electron_part / (unequal[0] * (n_s - n_d)) - 1) > 0.05


# ---- hard walls: explicit subband sum against the thermal wavelength ----
def thermal_wavelength_nm(m_normal):
    return 1e9 * np.sqrt(2 * np.pi * hbar**2 / (m_normal * m0 * kB * T))


def subband_ratio(m_normal):
    """Sheet density of a hard-wall film over bulk density times thickness."""
    j = np.arange(1, 400)
    level = (hbar * np.pi * j / (t_nm * 1e-9))**2 / (2 * m_normal * m0)
    return np.sum(np.exp(-level / (kB * T))) * thermal_wavelength_nm(m_normal) / t_nm


for m_normal in (mass, mass / 4):
    assert abs(subband_ratio(m_normal)
               - (1 - thermal_wavelength_nm(m_normal) / (2 * t_nm))) < 1e-6

# ---- sizes used in the discussion ----
debye_nm = 1e7 * np.sqrt(eps0_cm * eps_film * V_T / (2 * q * n_i))
cap_ins = eps0_cm * eps_ins / (t_ins_nm * 1e-7)
depletion_charge = q * 1e18 * t
field_ins = depletion_charge / (eps0_cm * eps_ins) * 1e-6
field_film = depletion_charge / (eps0_cm * eps_film) * 1e-6
bend_eV = bending(1e18) * V_T
assert bend_eV < gap
end_shift = q * n_i * t * 2 * np.sinh(0.2 / (2 * V_T)) / cap_ins
hop_mobility = n_i * sum(equal) / 1e17
G_eq, G_un = floor_flat(equal), floor_flat(unequal)

print(f"temperature: {T:.0f} K, kT/q = {V_T*1e3:.2f} mV")
print(f"thickness: {t_nm:.0f} nm = {t:.1e} cm")
print(f"given intrinsic density: {n_i:.2e} cm^-3")
print(f"gap (rough): {gap:.1f} eV, both masses: {mass:.2f} m0")
print(f"effective density of states: {band_density(mass, T):.3e} cm^-3")
print(f"intrinsic density from gap and masses: {ni_model:.3e} cm^-3")
print(f"intrinsic sheet density n_i t: {n_i*t:.2e} cm^-2")
print(f"intrinsic conductivity, summed mobility 2: {q*n_i*2:.3e} S/cm")
print(f"intrinsic-point sheet conductance: {intrinsic_point(equal):.3e} S")
print(f"sheet resistance at that point: {1/intrinsic_point(equal):.3e} ohm")
print(f"floor, mu_n = mu_p = 1 cm2/Vs: {G_eq:.3e} S")
print(f"floor, mu_n = 0.2, mu_p = 1.8 cm2/Vs: {G_un:.3e} S")
print(f"  ratio to intrinsic point: {G_un/intrinsic_point(unequal):.3f}")
print(f"  n/n_i at floor: {np.sqrt(unequal[1]/unequal[0]):.3f}")
print(f"  p/n_i at floor: {np.sqrt(unequal[0]/unequal[1]):.3f}")
print(f"film permittivity (rough): {eps_film:.0f}")
print(f"intrinsic Debye length: {debye_nm:.0f} nm")
for acceptors in (1e17, 1e18):
    print(f"acceptors {acceptors:.0e} cm^-3: b = {bending(acceptors):.3f}")
    print(f"  floor factor, formula: {bending_factor(acceptors):.3f}")
    print(f"  floor factor, full Poisson: {gated_floor(acceptors, equal)/G_eq:.3f}")
    print(f"  classical floor (no hard walls), equal mobilities: {G_eq*bending_factor(acceptors):.3e} S")
print(f"band bending at 1e18 cm^-3: {bend_eV:.3f} eV")
print(f"depletion charge at 1e18 cm^-3: {depletion_charge*1e6:.3f} uC/cm2")
print(f"largest field in film: {field_film:.3f} MV/cm")
print(f"field in {t_ins_nm:.0f}-nm SiO2 (eps {eps_ins}): {field_ins:.3f} MV/cm")
print(f"gate voltage across SiO2: {depletion_charge/cap_ins:.2f} V")
for v_drain in (0.1, 0.2):
    print(f"drain bias {v_drain:.1f} V: current factor {drain_factor(v_drain):.3f}")
    print(f"  ohmic current, W/L = {aspect:.0f}: {aspect*G_eq*v_drain:.3e} A")
    print(f"  minimum current: {aspect*G_eq*v_drain*drain_factor(v_drain):.3e} A")
print(f"potential shift by mobile charge at 0.2 V: {end_shift*1e3:.2f} mV")
print(f"factor from 300 K to {T_hot:.2f} K: {hot_factor:.2f}")
print(f"floor at {T_hot:.2f} K, equal mobilities: {G_eq*hot_factor:.3e} S")
print(f"factor for a gap 0.1 eV smaller: {gap_factor:.2f}")
print(f"thermal wavelength, mass {mass:.2f}: {thermal_wavelength_nm(mass):.2f} nm")
print(f"hard-wall density factor: {subband_ratio(mass):.3f}")
print(f"  with a quarter of the normal mass: {subband_ratio(mass/4):.3f}")
print(f"hopping mobility of 1e17 cm^-3 equal to bands: {hop_mobility:.2e} cm2/Vs")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 178, in <module>
    assert abs(electron_part / (unequal[0] * (n_s - n_d)) - 1) > 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: the check that recombination changes the split between electron and hole current looked at the middle of the channel. At the best gate voltage mu_n n(x) mirrors mu_p p(L - x), so the recombination rate is symmetric about the middle, and the electron current there equals its value without recombination. The split is now tested at the source end, with the same 5 per cent threshold, and the mid-channel equality has become a test of its own. The total current is now tested at five positions instead of one with its tolerance unchanged, and the electron shares at source and drain are printed.

Diff:

```diff
@@ -171,10 +171,17 @@
 sol = solve_bvp(transport, contacts, x, guess, tol=1e-7, max_nodes=20000)
 assert sol.success
-mid = sol.sol(0.5)
-electron_part = -unequal[0] * mid[1]
-total = electron_part + unequal[1] * mid[3]
+places = np.array([0.0, 0.25, 0.5, 0.75, 1.0])
+state = sol.sol(places)
+electron_part = -unequal[0] * state[1]
+total = electron_part + unequal[1] * state[3]
 current = q * n_i * t * V_T * total
-assert abs(current / (floor_flat(unequal) * v_test * drain_factor(v_test)) - 1) < 1e-4
-assert abs(electron_part / (unequal[0] * (n_s - n_d)) - 1) > 0.05
+expected = floor_flat(unequal) * v_test * drain_factor(v_test)
+assert np.all(np.abs(current / expected - 1) < 1e-4)
+# At the best gate voltage recombination is symmetric about mid-channel, so
+# the electron current keeps its recombination-free value there, not at the ends.
+electron_free = unequal[0] * (n_s - n_d)
+assert abs(electron_part[0] / electron_free - 1) > 0.05
+assert abs(electron_part[2] / electron_free - 1) < 1e-3
+electron_share = electron_part / total
 
 
@@ -238,4 +245,6 @@
     print(f"  ohmic current, W/L = {aspect:.0f}: {aspect*G_eq*v_drain:.3e} A")
     print(f"  minimum current: {aspect*G_eq*v_drain*drain_factor(v_drain):.3e} A")
+print(f"electron share of current at source, test case: {electron_share[0]:.3f}")
+print(f"electron share of current at drain, test case: {electron_share[-1]:.3f}")
 print(f"potential shift by mobile charge at 0.2 V: {end_shift*1e3:.2f} mV")
 print(f"factor from 300 K to {T_hot:.2f} K: {hot_factor:.2f}")
```

The mended program passes:

```
temperature: 300 K, kT/q = 25.85 mV
thickness: 20 nm = 2.0e-06 cm
given intrinsic density: 1.30e+13 cm^-3
gap (rough): 0.7 eV, both masses: 0.54 m0
effective density of states: 9.958e+18 cm^-3
intrinsic density from gap and masses: 1.313e+13 cm^-3
intrinsic sheet density n_i t: 2.60e+07 cm^-2
intrinsic conductivity, summed mobility 2: 4.166e-06 S/cm
intrinsic-point sheet conductance: 8.331e-12 S
sheet resistance at that point: 1.200e+11 ohm
floor, mu_n = mu_p = 1 cm2/Vs: 8.331e-12 S
floor, mu_n = 0.2, mu_p = 1.8 cm2/Vs: 4.999e-12 S
  ratio to intrinsic point: 0.600
  n/n_i at floor: 3.000
  p/n_i at floor: 0.333
film permittivity (rough): 15
intrinsic Debye length: 908 nm
acceptors 1e+17 cm^-3: b = 0.933
  floor factor, formula: 1.039
  floor factor, full Poisson: 1.039
  classical floor (no hard walls), equal mobilities: 8.658e-12 S
acceptors 1e+18 cm^-3: b = 9.333
  floor factor, formula: 13.686
  floor factor, full Poisson: 13.671
  classical floor (no hard walls), equal mobilities: 1.140e-10 S
band bending at 1e18 cm^-3: 0.241 eV
depletion charge at 1e18 cm^-3: 0.320 uC/cm2
largest field in film: 0.241 MV/cm
field in 100-nm SiO2 (eps 3.9): 0.928 MV/cm
gate voltage across SiO2: 9.28 V
drain bias 0.1 V: current factor 1.751
  ohmic current, W/L = 10: 8.331e-12 A
  minimum current: 1.459e-11 A
drain bias 0.2 V: current factor 6.183
  ohmic current, W/L = 10: 1.666e-11 A
  minimum current: 1.030e-10 A
electron share of current at source, test case: 0.904
electron share of current at drain, test case: 0.096
potential shift by mobile charge at 0.2 V: 5.77 mV
factor from 300 K to 358.15 K: 11.75
floor at 358.15 K, equal mobilities: 9.790e-11 S
factor for a gap 0.1 eV smaller: 6.92
thermal wavelength, mass 0.54: 5.86 nm
hard-wall density factor: 0.854
  with a quarter of the normal mass: 0.707
hopping mobility of 1e17 cm^-3 equal to bands: 2.60e-04 cm2/Vs
all tests passed
```
